# Schwinger's Momentum-Space Coulomb Green Function, Separated by Number of Potentials

An electron in the field of a point charge $Z=1$ has the energy parameter $E=-0.78125$ hartree, well below its ground level at $-0.5$ hartree. Take its Green function between momenta $p=1$ and $p'=0.5$ atomic units, $60^\circ$ apart, and sort it by the number of times the Coulomb potential acts. One action contributes $-0.0582$ and two contribute $-0.0565$. Two or more together contribute $-0.2561$, which is 4.4 times the one-potential term. Stopping the expansion after two potentials would miss most of this remainder, yet the complete remainder is a single integral over one parameter.

## 1. The equation and its exact separation

We treat the nonrelativistic problem $H=T+V$, $T=p^2/2$, $V=-Z/r$, in Hartree atomic units, with states normalized to $\langle\mathbf p|\mathbf p'\rangle=\delta(\mathbf p-\mathbf p')$. Define $G=(E-H)^{-1}$ and $G_0=(E-T)^{-1}$. Multiplying $(E-T-V)G=1$ from the left by $G_0$ gives $G=G_0+G_0VG$; multiplying $G(E-T-V)=1$ from the right by $G_0$ gives $G=G_0+GVG_0$. Inserting the second relation into the first,

$$G=G_0+G_0VG_0+G_0VGVG_0. \tag{1}$$

The last term holds all contributions with two or more potentials. No series has been assumed to converge.

Put
$$E=-\tfrac12p_0^2,\quad \nu=\frac{Z}{p_0},\quad a=p^2+p_0^2,\quad a'=p'^2+p_0^2,\quad q=|\mathbf p-\mathbf p'|. \tag{2}$$

At first $E<0$ and $p_0>0$. Since the Fourier integral of $1/r$ is $4\pi/q^2$, the potential has the kernel $-Z\,4\pi/[(2\pi)^3q^2]=-Z/(2\pi^2q^2)$. With $E-T=-a/2$, the equation for $G$ is

$$-\frac a2\,G(\mathbf p,\mathbf p')+\frac{Z}{2\pi^2}\int\! d^3p''\,\frac{G(\mathbf p'',\mathbf p')}{|\mathbf p-\mathbf p''|^2}=\delta(\mathbf p-\mathbf p'). \tag{3}$$

## 2. From momentum space to a sphere

Map each momentum to a unit vector in four dimensions,
$$\boldsymbol\xi=\frac{2p_0\mathbf p}{a},\qquad \xi_0=\frac{p_0^2-p^2}{a}. \tag{4}$$

Its length is one because $4p_0^2p^2+(p_0^2-p^2)^2=a^2$. Let $\omega$ be the angle between $\xi$ and $\xi'$, and $\sigma=|\xi-\xi'|^2=2-2\cos\omega$. From $aa'-(p_0^2-p^2)(p_0^2-p'^2)=2p_0^2(p^2+p'^2)$ we find

$$\sigma=\frac{2}{aa'}\left[2p_0^2(p^2+p'^2)-4p_0^2\,\mathbf p\cdot\mathbf p'\right]=\frac{4p_0^2q^2}{aa'}. \tag{5}$$

For neighbouring points this says $|d\xi|=(2p_0/a)|d\mathbf p|$: lengths are scaled equally in all directions. Hence
$$d\Omega=\left(\frac{2p_0}{a}\right)^3d^3p,\qquad \delta(\mathbf p-\mathbf p')=\left(\frac{2p_0}{a}\right)^3\delta_\Omega(\xi,\xi'). \tag{6}$$

Now write
$$G(\mathbf p,\mathbf p')=-\frac{16p_0^3}{a^2a'^2}\,\Gamma(\xi,\xi'). \tag{7}$$

The first term of (3) becomes $8p_0^3\Gamma/(aa'^2)$. In the second, (5) and (6) supply $4p_0^2/(aa''\sigma'')$ and $(a''/2p_0)^3$, where $\sigma''=|\xi-\xi''|^2$. All powers of $a''$ cancel, leaving
$$-\frac{Z}{2\pi^2}\,\frac{4p_0^2}{8p_0^3}\,\frac{16p_0^3}{aa'^2}\int d\Omega''\frac{\Gamma''}{\sigma''}
=-\frac{8p_0^3}{aa'^2}\,\frac{\nu}{2\pi^2}\int d\Omega''\frac{\Gamma''}{\sigma''},$$
because $Zp_0^2=\nu p_0^3$. The right side of (3) is $8p_0^3\delta_\Omega/a^3$, and the delta function lets us replace $a^3$ by $aa'^2$. Dividing by the common factor,

$$(1-\nu K)\Gamma=1,\qquad K(\xi,\xi')=\frac{1}{2\pi^2\sigma}. \tag{8}$$

The energy now enters through $\nu$ alone, and $K$ is invariant under rotations in four dimensions.

## 3. The eigenvalues of $K$

Let $U_{n-1}=\sin n\omega/\sin\omega$, a polynomial of degree $n-1$ in $\cos\omega$. Summing the geometric series for $\sum r^{n-1}e^{in\omega}$ and taking its imaginary part gives, for $0\le r<1$,

$$\sum_{n=1}^\infty r^{n-1}U_{n-1}=\frac{1}{1-2r\cos\omega+r^2}. \tag{9}$$

Multiply by $r$, differentiate, and divide by $2\pi^2$:
$$\mathcal P_r\equiv\frac{1-r^2}{2\pi^2(1-2r\cos\omega+r^2)^2}=\sum_{n=1}^\infty r^{n-1}P_n,\qquad P_n=\frac{nU_{n-1}}{2\pi^2}. \tag{10}$$

This is the Poisson kernel of the four-dimensional ball: $u(r\xi)=\int\mathcal P_r(\xi,\xi')f(\xi')d\Omega'$ is the harmonic function with boundary values $f$. To see this, set $x=r\xi$. The function $h=1/|x-\xi'|^2$ is harmonic, since for $R^{-2}$ in four dimensions $6R^{-4}+(3/R)(-2R^{-3})=0$. Then $\partial_r(rh)=h+x\cdot\nabla h$ is harmonic too, because $\Delta(x\cdot\nabla h)=2\Delta h+x\cdot\nabla\Delta h=0$; and $\mathcal P_r=\partial_r(rh)/(2\pi^2)$. The integral of $\mathcal P_r$ over $\xi'$ is harmonic and depends on $r$ alone, so, being regular at the origin, it is constant. Its value at $r=0$ is one, the sphere having area $2\pi^2$. As $r\to1$ the positive kernel concentrates at $\xi'=\xi$, and $u\to f$.

On the sphere of radius $s$, $u$ has the values $\mathcal P_sf$. The function $x\mapsto u(sx)$ is harmonic with these boundary values, so uniqueness of the harmonic extension gives $\mathcal P_r\mathcal P_s=\mathcal P_{rs}$. Comparing powers of $r$ and $s$,

$$P_nP_m=\delta_{nm}P_n,\qquad \sum_nP_n=1, \tag{11}$$

where the second relation is the limit $r\to1$. The $P_n$ are real and symmetric, hence orthogonal projectors. Since $U_{n-1}(1)=n$, their trace is $n^2$.

The right side of (9) is $1/[(1-r)^2+r\sigma]$. It is at most $1/(r\sigma)$, which is integrable on the sphere, so we may let $r\to1$ under an integral. With $U_{n-1}/(2\pi^2)=P_n/n$ this yields

$$K=\sum_{n=1}^\infty\frac{P_n}{n},\qquad \Gamma=\sum_{n=1}^\infty\frac{P_n}{1-\nu/n}. \tag{12}$$

For attraction, $\Gamma$ has poles at $\nu=n$, that is at $E_n=-Z^2/(2n^2)$, with degeneracy $n^2$.

## 4. The three terms and the integral

For every $\nu$ that is not a positive integer,
$$\frac{1}{1-\nu/n}=1+\frac{\nu}{n}+\frac{\nu^2}{n(n-\nu)}. \tag{13}$$

Insert this into (12) and return to momenta by (7). The first piece is $-16p_0^3\delta_\Omega/a^4=-2\delta(\mathbf p-\mathbf p')/a$, which is $G_0$. The second is
$$-\frac{16p_0^3}{a^2a'^2}\,\frac{\nu}{2\pi^2}\,\frac{aa'}{4p_0^2q^2}=-\frac{2Z}{\pi^2q^2aa'}
=\left(-\frac2a\right)\left(-\frac{Z}{2\pi^2q^2}\right)\left(-\frac2{a'}\right), \tag{14}$$
which is $G_0VG_0$. By (1), the third piece must be $M=G_0VGVG_0$. Since $P_n/n=U_{n-1}/(2\pi^2)$, it reads

$$M=-\frac{8p_0^3\nu^2}{\pi^2a^2a'^2}\,S(\nu),\qquad S(\nu)=\sum_{n=1}^\infty\frac{U_{n-1}}{n-\nu}. \tag{15}$$

To sum $S$, let $D=1-2\rho\cos\omega+\rho^2=(1-\rho)^2+\rho\sigma$. The recursion $U_n=2\cos\omega\,U_{n-1}-U_{n-2}$ removes all but two terms when $D$ multiplies the tail of (9), so that

$$\frac1D=\sum_{n=1}^N\rho^{n-1}U_{n-1}+\rho^N\frac{U_N-\rho U_{N-1}}{D}. \tag{16}$$

Multiply by $\rho^{-\nu}$ and integrate from 0 to 1, with $\mathrm{Re}\,\nu<1$. Each term of the finite sum gives $\int_0^1\rho^{n-1-\nu}d\rho=1/(n-\nu)$. For $0<\omega<\pi$ the $U_N$ are bounded in $N$ and $D$ is bounded away from zero, so the last integral vanishes as $N\to\infty$. Therefore

$$S(\nu)=\int_0^1\frac{\rho^{-\nu}\,d\rho}{(1-\rho)^2+\rho\sigma},\qquad \mathrm{Re}\,\nu<1, \tag{17}$$

for $0<\omega<\pi$. At $\omega=\pi$ the series in (15) does not converge, but the integral is continuous there and gives the value of the kernel. Use (5) for $\sigma$ and multiply numerator and denominator by $aa'/(4p_0^2)$. The prefactor in (15) becomes $-2p_0\nu^2/(\pi^2aa')=-2Z\nu/(\pi^2aa')$. Collecting the three terms gives Schwinger's formula:

$$G(\mathbf p,\mathbf p')=\frac{\delta(\mathbf p-\mathbf p')}{E-T}-\frac{Z}{2\pi^2}\,\frac{1}{E-T}\left[\frac1{q^2}+\nu J\right]\frac1{E-T'}, \tag{18}$$

$$J=\int_0^1\frac{\rho^{-\nu}\,d\rho}{q^2\rho+aa'(1-\rho)^2/(4p_0^2)}. \tag{19}$$

Here $T=p^2/2$ and $T'=p'^2/2$.

## 5. Where the formula holds

**Complex energy.** For $E$ outside the real interval $E\ge0$, choose $p_0=\sqrt{-2E}$ with $\mathrm{Re}\,p_0>0$. Then $a$ and $a'$ cannot vanish. A zero of the denominator for $0<\rho<1$ would need $\sigma=-(1-\rho)^2/\rho<0$. With $w=p_0^2$,

$$\frac1\sigma=\frac{1}{4q^2}\left[p^2+p'^2+w+\frac{p^2p'^2}{w}\right]. \tag{20}$$

For nonreal $w$ this is real only if $|w|=pp'$. The bracket is then $p^2+p'^2+2\,\mathrm{Re}\,w>(p-p')^2\ge0$, so $\sigma$ is positive and the denominator has no zero for $q>0$. Both sides of (18), integrated with smooth test functions of the momenta, are analytic in $E$ where $\mathrm{Re}\,\nu<1$, and agree for negative $E$ in that region. They therefore agree throughout the connected region with $\mathrm{Re}\,\nu<1$. Scattering energies are reached as the limit $E\to k^2/2+i0$, where $p_0\to-ik$ and $\nu\to iZ/k$. The limit must be kept, since the denominator can then reach zero.

**Stronger attraction or higher energy.** For $\mathrm{Re}\,\nu\ge1$ the integral (17) diverges at $\rho=0$, although $G$ is finite between the levels. Integrating (16) gives the continuation

$$S(\nu)=\sum_{n=1}^N\frac{U_{n-1}}{n-\nu}+\int_0^1\rho^{N-\nu}\frac{U_N-\rho U_{N-1}}{(1-\rho)^2+\rho\sigma}\,d\rho,\qquad \mathrm{Re}\,\nu<N+1. \tag{21}$$

At the momenta of the opening and $\nu=1.6$, one separated pole suffices. It gives $1/(1-1.6)=-1.6667$, the remaining integral is $1.0581$, and $S=-0.6085$. Where (17) converges for real $\nu$, its integrand and hence $S$ are positive; the continued $S$ is negative here.

**At a level.** Near $\nu=n$, $S\approx U_{n-1}/(n-\nu)$, while $E=-Z^2/(2\nu^2)$ gives $E-E_n\approx(Z^2/n^3)(\nu-n)$. With $Z=np_0$, (15) yields

$$\lim_{E\to E_n}(E-E_n)G=\frac{8np_0^5\,U_{n-1}}{\pi^2a^2a'^2}, \tag{22}$$

the sum of $\psi(\mathbf p)\psi^*(\mathbf p')$ over the shell. For $Z=1$, $n=2$ and the same momenta, $p_0=0.5$, $a=1.25$, $a'=0.5$ and $\sigma=1.2$. Thus $U_1=2\cos\omega=0.8$, and (22) gives $0.4/(\pi^2\times0.390625)=0.1038$. The explicit $2s$ and $2p$ functions give the same value.

## 6. Two potentials, and small momentum transfer

At fixed $p_0$ each power of $\nu$ counts one power of $Z$. The part of (15) with exactly two potentials is therefore obtained by replacing $S(\nu)$ with $S(0)$. Since $1-e^{i\omega}=2\sin(\omega/2)e^{i(\omega-\pi)/2}$,

$$S(0)=\frac{1}{\sin\omega}\,\mathrm{Im}\left[-\ln(1-e^{i\omega})\right]=\frac{\pi-\omega}{2\sin\omega}. \tag{23}$$

As $q\to0$ this grows as $\pi/(2\omega)\approx\pi/(2\sqrt\sigma)$. The higher terms grow more slowly. They are $S(\nu)-S(0)=\nu\sum U_{n-1}/[n(n-\nu)]$, with $|U_{n-1}|\le n$ and $|U_{n-1}|\le1/\sin\omega$. Using the first bound for $n<1/\omega$ and the second beyond, the sum grows at most as $\ln(1/\omega)$. Since $\sqrt\sigma\approx2p_0q/a$,

$$M\approx-\frac{2Z^2}{\pi a^3q},\qquad \frac{M}{G_0VG_0}\approx\frac{\pi Zq}{a}\qquad(q\to0). \tag{24}$$

The leading singularities of the three terms are thus a delta function, then $1/q^2$, then $1/q$. The last term also contains a weaker, logarithmic singularity, which comes from exactly three potentials. The part with four or more is proportional to $\sum U_{n-1}/[n^2(n-\nu)]$, which stays bounded as $\omega\to0$ because $|U_{n-1}|\le n$. At $\sigma=10^{-10}$ and $\nu=0.8$, $\sqrt\sigma S=1.5709$, against $\pi/2=1.5708$.

Expanding further is a different matter. If $\phi=\chi/a^2$, the substitutions of Section 2 turn $G_0V\phi$ into $\nu K\chi/a^2$, so $G_0V$ has the eigenvalues $\nu/n$. The geometric series for $(1-\nu K)^{-1}$ converges in norm for $|\nu|<1$ and not otherwise, even for repulsion, where no bound level exists. At $\nu=1.6$ the two largest eigenvalues for $l=0$, computed from matrices in coordinate space, are $1.6000$ and $0.8000$. Formula (18), with (21) where needed, does not rely on this series.

## 7. Reading the example

For $Z=1$ and $E=-0.78125$ hartree, $p_0=1.25$ and $\nu=0.8$. The momenta give $q^2=1+0.25-0.5=0.75$, $a=2.5625$ and $a'=1.8125$, so
$$\sigma=\frac{4\times1.5625\times0.75}{2.5625\times1.8125}=1.0093,\qquad \omega=1.0525.$$

The one-potential term (14) is $-2/(\pi^2\times0.75\times4.6445)=-0.0582$. The prefactor of $S$ in (15) is
$$-\frac{8\times1.25^3\times0.64}{\pi^2\times2.5625^2\times1.8125^2}=-0.04697.$$

With $S(0)=1.2024$ it gives the two-potential term, $-0.0565$; with $S(0.8)=5.4528$ it gives the whole remainder, $-0.2561$. Equation (21) with $N=1$ shows where the increase comes from. The $n=1$ term is $1/(1-0.8)=5$, or 92% of $S(0.8)$, whereas at $\nu=0$ it is 1. The approaching pole at $\nu=1$ makes the remainder large, although $E$ lies 0.28 hartree below the level.

To compare whole terms rather than single points, average $G$ over normalized sources proportional to $r^le^{-1.5r}Y_{lm}$. At $\nu=0.8$, in units of 1/hartree:

| $l$ | zero | one | two | two or more | total |
|---|---|---|---|---|---|
| 0 | $-0.7103$ | $-0.5334$ | $-0.4130$ | $-2.0200$ | $-3.2637$ |
| 1 | $-0.6479$ | $-0.2544$ | $-0.1005$ | $-0.1669$ | $-1.0692$ |
| 2 | $-0.6168$ | $-0.1635$ | $-0.0434$ | $-0.0591$ | $-0.8395$ |

The fourth column includes the third, so the total adds the first, second and fourth. For $l=0$ the total is $-0.1199$ per eV.

The ratio of the fourth column to the third is 4.89, 1.66 and 1.36. By (4), $\cos\omega$ is linear in the cosine of the angle between the momenta, so $P_n$ contains only $l\le n-1$; partial wave $l$ starts at $n=l+1$. For each $n$, the ratio of the remainder to its two-potential part is $n/(n-\nu)$. The averages weight these ratios positively, since $P_n$ is a projector. For $0<\nu<1$ the ratio decreases with $n$, so its value at $n=l+1$ is an upper bound: 5, 1.67 and 1.36 for the three waves. The computed ratios lie just below these bounds, which shows that the lowest allowed $n$ dominates the remainder for these sources.

At $\nu=2.4$, between the second and third levels, the $l=0$ terms are $-2.063$, $-4.636$ and $+9.013$, with total $2.313$. The two-potential part alone is $-10.782$, opposite in sign to the remainder that contains it. The factors $n/(n-2.4)$ for $n=1$ and $2$ are negative, which permits this reversal. For $l=2$, where $n\ge3$, all factors are positive and the two parts agree in sign, $-0.495$ and $-1.799$.

These averages were tested against a separate calculation in coordinate space, which inverts $E-T$ and $E-H$ as matrices in 45 Laguerre functions per partial wave. The test covers the zero-, one-, two- and many-potential terms and the total for $l=0,1,2$. It was made for attraction and repulsion at $|\nu|=0.8$, for $\nu=1.6$ and $2.4$, and for $E=-0.5+0.5i$ hartree. The largest deviation, relative to the coordinate-space value of the same quantity, is $3\times10^{-6}$, at the complex energy. The numerical output lists the deviation for each case.

## Calculated quantities

```
Z = 1, E = -0.78125 hartree, p0 = 1.2500 a.u., nu = 0.800
p = 1.00, p' = 0.50 a.u., cos(theta) = 0.50
q^2 = 0.7500, a = 2.5625, a' = 1.8125 a.u.
sigma = 1.009251, omega = 1.052531 rad
S(0.8) = 5.452772, S(0) = 1.202435
Schwinger rho integral = 7.337624 a.u.
one-potential term  = -0.058174 a.u.
two-potential term  = -0.056478 a.u.
many-potential term = -0.256114 a.u.
many/one = 4.4026, two/many = 0.2205
sqrt(sigma)*S at sigma=1e-10: 1.570929; pi/2 = 1.570796
source exponent beta = 1.50 a.u.; averages in 1/hartree
attractive nu=0.8
 l=0 zero -0.710334 one -0.533364 two -0.412984 many -2.019993
     sum -3.263691 matrix resolvent -3.263691
 l=1 zero -0.647908 one -0.254404 two -0.100540 many -0.166854
     sum -1.069165 matrix resolvent -1.069165
 l=2 zero -0.616849 one -0.163505 two -0.043417 many -0.059147
     sum -0.839501 matrix resolvent -0.839501
continued nu=2.4
 l=0 zero -2.063457 one -4.635880 two -10.782290 many 9.012651
     sum 2.313313 matrix resolvent 2.313315
 l=1 zero -1.518849 one -1.502068 two -1.578316 many 4.392696
     sum 1.371779 matrix resolvent 1.371779
 l=2 zero -1.298741 one -0.777190 two -0.495489 many -1.799113
     sum -3.875044 matrix resolvent -3.875044
l=0 sum, nu=0.8: -0.119938 1/eV
largest relative deviation, momentum vs coordinate space:
 attractive nu=0.8: 6.7e-09
 repulsive nu=-0.8: 6.7e-09
 continued nu=1.6: 4.2e-08
 continued nu=2.4: 7.4e-07
 complex energy: 3.1e-06
G0V eigenvalues, l=0, nu=1.6: 1.600000, 0.800000
nu=1.6, same momenta: sigma = 1.315429, pole part -1.666667
 remaining integral 1.058124, S(1.6) = -0.608543
n=2 residue 0.103753, shell density 0.103753 a.u.
```
